# Does subtracting the bare-wafer curvature isolate the film stress?: test program

```python
"""
Film stress from the curvature change of an initially bowed circular wafer.
Result under test: for a small film signal on a stress-free spherical bow b,
  k_edge / k_Stoney = (1+nu)/(nu+G),  G = Re[z J1'(z)/J1(z)],
  z = rho exp(i pi/4),  rho^4 = 48 (1-nu^2) (b/h)^2,
which tends to 1 - (1-nu) b^2/(2 h^2).  Larger signals can reverse the error.
Symbols: R wafer radius, h wafer thickness, b initial bow, nu Poisson ratio,
E Young modulus, k curvature change, k_Stoney flat-wafer curvature change.
The independent road minimizes the nonlinear shallow-shell energy in
displacements.  Scaled variables: x = r/R, deflection/h, curvature*R^2/h,
in-plane displacement*R/h^2.  beta = b/h; initial scaled curvature = 2 beta.
"""
import numpy as np
from numpy.polynomial import chebyshev as cheb
from scipy.constants import g as gravity
from scipy.optimize import brentq
from scipy.special import jv, jvp

# In-plane elasticity of Si(111) from rough cubic stiffnesses (Pa)
C11, C12, C44 = 166e9, 64e9, 80e9
normal_stiffness = np.full((3, 3), C12) + (C11 - C12) * np.eye(3)
normal_compliance = np.linalg.inv(normal_stiffness)
S11, S12, S44 = normal_compliance[0, 0], normal_compliance[0, 1], 1 / C44
delta = np.eye(3)
cubic = np.zeros((3, 3, 3, 3))
for i in range(3):
    cubic[i, i, i, i] = 1.0
compliance = (S12 * np.einsum('ij,kl->ijkl', delta, delta)
              + S44 / 4 * (np.einsum('ik,jl->ijkl', delta, delta)
                           + np.einsum('il,jk->ijkl', delta, delta))
              + (S11 - S12 - S44 / 2) * cubic)
axis_a = np.array([1, -1, 0]) / np.sqrt(2)
axis_b = np.array([1, 1, -2]) / np.sqrt(6)
young_list, poisson_list = [], []
for angle in np.linspace(0, np.pi, 13):
    p = np.cos(angle) * axis_a + np.sin(angle) * axis_b
    q = -np.sin(angle) * axis_a + np.cos(angle) * axis_b
    along = np.einsum('ijkl,i,j,k,l', compliance, p, p, p, p)
    across = np.einsum('ijkl,i,j,k,l', compliance, p, p, q, q)
    young_list.append(1 / along)
    poisson_list.append(-across / along)
assert np.ptp(young_list) < 1e-9 * young_list[0]
assert np.ptp(poisson_list) < 1e-9
E, nu = young_list[0], poisson_list[0]
biaxial = E / (1 - nu)

# Ritz basis and quadrature on 0 < x < 1
NB = 10
nodes, weights = np.polynomial.legendre.leggauss(40)
x = (nodes + 1) / 2
w = weights / 2
area = w * x
s = 2 * x**2 - 1
T = cheb.chebvander(s, NB - 1)
T1 = cheb.chebvander(s, NB - 2) @ cheb.chebder(np.eye(NB), 1)
T2 = cheb.chebvander(s, NB - 3) @ cheb.chebder(np.eye(NB), 2)
X = x[:, None]
f = X * T
df = T + 4 * X**2 * T1
zero = np.zeros_like(f)
at_centre = cheb.chebvander(np.array([-1.0]), NB - 1)[0]
A_r, A_t = np.hstack([df, zero]), np.hstack([T, zero])
SL, DSL, SLX = (np.hstack([zero, m]) for m in (f, df, T))


def gram(a, b, weight):
    return a.T @ (weight[:, None] * b)


BEND = (gram(DSL, DSL, area) + gram(SLX, SLX, area)
        + nu * (gram(DSL, SLX, area) + gram(SLX, DSL, area))) / 12


def solve(beta, stoney, load=0.0, membrane=1.0, steps=1):
    """Equilibrium for scaled Stoney curvature and scaled weight."""
    c = np.zeros(2 * NB)
    for fraction in np.linspace(0, 1, steps + 1)[1:]:
        F = fraction * stoney * (1 + nu) / 6
        P = fraction * load
        for _ in range(60):
            slope = SL @ c
            e_r = A_r @ c + 2 * beta * x * slope + slope**2 / 2
            e_t = A_t @ c
            N_r = membrane * (e_r + nu * e_t) + F
            N_t = membrane * (e_t + nu * e_r) + F
            J = A_r + (2 * beta * x + slope)[:, None] * SL
            grad = (J.T @ (area * N_r) + A_t.T @ (area * N_t) + BEND @ c
                    - F / 2 * (DSL + SLX).T @ area
                    - P / 2 * SL.T @ (area * x))
            hess = (membrane * (gram(J, J, area) + gram(A_t, A_t, area)
                    + nu * (gram(J, A_t, area) + gram(A_t, J, area)))
                    + gram(SL, SL, area * N_r) + BEND)
            step = np.linalg.solve(hess, -grad)
            c = c + step
            if np.max(np.abs(step)) < 1e-10:
                break
        else:
            raise RuntimeError("Newton iteration did not converge")
    return c


def readings(c):
    """Scaled curvature from edge slope, from bow height, and at centre."""
    a = c[NB:]
    return np.array([a.sum(), 2 * w @ (f @ a), at_centre @ a])


def membrane_forces(c, beta, stoney):
    """Scaled net radial force at centre and hoop force at edge."""
    F = stoney * (1 + nu) / 6
    u, slope = c[:NB], c[NB:].sum()
    centre = (1 + nu) * (at_centre @ u) + F
    e_r = u @ (1 + 4 * np.arange(NB)**2) + 2 * beta * slope + slope**2 / 2
    return centre, u.sum() + nu * e_r + F


def saddle_eigenvalue(c, beta, stoney):
    """Lowest second variation for twofold angular perturbations."""
    F = stoney * (1 + nu) / 6
    slope = SL @ c
    e_r = A_r @ c + 2 * beta * x * slope + slope**2 / 2
    e_t = A_t @ c
    N_r, N_t = e_r + nu * e_t + F, e_t + nu * e_r + F
    total_slope = (2 * beta * x + slope)[:, None]
    W = X**2 * T
    dW = 2 * X * T + 4 * X**3 * T1
    ddW = 2 * T + 20 * X**2 * T1 + 16 * X**4 * T2
    radial = np.hstack([df, zero, total_slope * dW])
    hoop = np.hstack([T, 2 * T, zero])
    shear = np.hstack([-2 * T, df - T, -2 * total_slope * W / X])
    rot_r = np.hstack([zero, zero, dW])
    rot_t = np.hstack([zero, zero, 2 * W / X])
    bend_r = np.hstack([zero, zero, ddW])
    bend_t = np.hstack([zero, zero, dW / X - 4 * W / X**2])
    twist = np.hstack([zero, zero, 2 * (dW / X - W / X**2)])
    Q = (gram(radial, radial, area) + gram(hoop, hoop, area)
         + nu * (gram(radial, hoop, area) + gram(hoop, radial, area))
         + (1 - nu) / 2 * gram(shear, shear, area)
         + gram(rot_r, rot_r, area * N_r) + gram(rot_t, rot_t, area * N_t)
         + (gram(bend_r, bend_r, area) + gram(bend_t, bend_t, area)
            + nu * (gram(bend_r, bend_t, area) + gram(bend_t, bend_r, area))
            + 2 * (1 - nu) * gram(twist, twist, area)) / 12)
    return np.linalg.eigvalsh((Q + Q.T) / 2)[0]


def linear_factors(beta):
    """Bessel solution: edge, bow and centre readings over Stoney value."""
    rho = (48 * (1 - nu**2) * beta**2)**0.25
    z = rho * np.exp(1j * np.pi / 4)
    J1 = jv(1, z)
    G = (z * jvp(1, z) / J1).real
    edge = (1 + nu) / (nu + G)
    return edge * np.array([1.0, 2 * ((1 - jv(0, z)) / (z * J1)).real,
                            (z / (2 * J1)).real])


# Flat wafer: Stoney limit and bending under weight
tiny = 1e-5
assert np.allclose(readings(solve(0, tiny)) / tiny, 1, atol=1e-7)
flat_sag = readings(solve(0, 0, load=1e-4))[1] / 2
assert np.isclose(flat_sag, 1e-4 * 12 * (5 + nu) / (64 * (1 + nu)), rtol=1e-5)

# Small film signal on a bowed wafer: displacement solution against Bessel
for beta in (0.5, 1.0, 2.0):
    numeric = readings(solve(beta, tiny)) / tiny
    assert np.allclose(numeric, linear_factors(beta), atol=1e-4)
    assert numeric[0] > 1 / (1 + (1 - nu) * beta**2 / 2)

# Leading losses of the three readings and membrane forces
small = 0.05
state = solve(small, tiny)
loss = 1 - readings(state) / tiny
edge_loss = (1 - nu) * small**2 / 2
expected = edge_loss * np.array([1, 1 + 5 * (1 + nu) / 12, 2 + nu])
assert np.allclose(loss, expected, rtol=0.02)
gauss_change = (2 * small + readings(state)[0])**2 - (2 * small)**2
centre_force, edge_force = membrane_forces(state, small, tiny)
assert np.isclose(centre_force, (1 - nu**2) * gauss_change / 16, rtol=0.02)
assert np.isclose(edge_force, -(1 - nu**2) * gauss_change / 8, rtol=0.02)

# Cause: weakening only the in-plane stiffness removes the loss
soft = 1 - readings(solve(1.0, tiny, membrane=1e-3))[0] / tiny
assert np.isclose(soft, 1e-3 * (1 - nu) / 2, rtol=0.02)

# Leading finite-signal law, including the range where the error changes
# sign; the bow is small enough for next-order terms to be negligible
law_bow = 0.01
law_k0 = 2 * law_bow
for ratio in (-3.0, -1.5, -0.5, 1.0, 3.0):
    S = ratio * law_k0
    relative_loss = 1 - readings(solve(law_bow, S))[0] / S
    law = (1 - nu) / 16 * (law_k0 + S) * (2 * law_k0 + S)
    assert np.isclose(relative_loss, law, rtol=0.005, atol=0)

# Stoney is exact when the film makes the wafer flat or its mirror image
for S in (-2.0, -4.0):
    state = solve(1.0, S, steps=20)
    assert np.allclose(readings(state), S, atol=1e-7)
    assert saddle_eigenvalue(state, 1.0, S) > 0

# Bow caused by residual surface stress on a naturally flat wafer
k0 = 2 * small
d = 1e-3
tangent = (readings(solve(0, k0 + d))[0] - readings(solve(0, k0 - d))[0]) / (2*d)
assert np.isclose(1 - tangent, 3 * (1 - nu) * small**2 / 4, rtol=0.03)

# The saddle test does detect an unstable flat wafer under a large film force
assert saddle_eigenvalue(solve(0, 15.0, steps=30), 0, 15.0) < 0

# Worked example (SI units internally)
R, h, bow, h_film, stress = 0.05, 200e-6, 200e-6, 100e-9, 300e6
density = 2330.0
beta = bow / h
unit = h / R**2
kappa0 = 2 * bow / R**2
k_stoney = 6 * stress * h_film / (biaxial * h**2)
S = k_stoney / unit
tensile = solve(beta, S, steps=3)
compressive = solve(beta, -S, steps=3)
read_t, read_c = readings(tensile), readings(compressive)
factors = linear_factors(beta)
apparent = stress * read_t / S
recovered = apparent / factors
# Equal tensile and compressive films: the mean removes odd finite-signal terms
mean_response = (read_t - read_c) / (2 * S)
assert np.allclose(mean_response, factors, rtol=0.03, atol=0)
assert np.all(read_t < S) and np.all(-read_c < S)
assert saddle_eigenvalue(tensile, beta, S) > 0
assert saddle_eigenvalue(compressive, beta, -S) > 0
stress_unit = E * h**2 / ((1 - nu**2) * R**2)
centre_stress, edge_stress = (stress_unit * n
                              for n in membrane_forces(tensile, beta, S))

S_over = -1.5 * 2 * beta
over_state = solve(beta, S_over, steps=20)
over_ratio = readings(over_state) / S_over
assert over_ratio[0] > 1 and saddle_eigenvalue(over_state, beta, S_over) > 0
thick_film = 1e-6
over_stress = biaxial * h**2 * S_over * unit / (6 * thick_film)

S_pre = brentq(lambda v: readings(solve(0, v, steps=4))[1] - 2 * beta, 1, 6)
loaded = solve(0, S_pre + S, steps=4)
residual_ratio = (readings(loaded) - readings(solve(0, S_pre, steps=4))) / S
assert saddle_eigenvalue(loaded, 0, S_pre + S) > 0
assert residual_ratio[0] < read_t[0] / S

P = density * gravity * (1 - nu**2) * R**4 / (E * h**3)
sag = readings(solve(0, 0, load=P))[1] / 2 * h
with_weight = (readings(solve(beta, S, load=P, steps=3))
               - readings(solve(beta, 0, load=P, steps=3)))
one_percent = brentq(lambda v: linear_factors(v)[0] - 0.99, 0.02, 1)

names = ("edge slope", "bow height", "centre")
print(f"Si(111) in-plane Young modulus: {E/1e9:.1f} GPa")
print(f"Si(111) in-plane Poisson ratio: {nu:.4f}")
print(f"Biaxial modulus: {biaxial/1e9:.1f} GPa")
print(f"Wafer radius: {R*1e3:.0f} mm; thickness: {h*1e6:.0f} um")
print(f"Initial bow: {bow*1e6:.0f} um; initial curvature: {kappa0:.4f} 1/m")
print(f"Film thickness: {h_film*1e9:.0f} nm; true stress: {stress/1e6:.0f} MPa")
print(f"Film force: {stress*h_film:.1f} N/m")
print(f"Stoney curvature change: {k_stoney:.5f} 1/m")
print(f"Stoney bow change: {k_stoney*R**2/2*1e6:.2f} um")
print(f"Shell parameter rho: {(48*(1-nu**2)*beta**2)**0.25:.4f}")
print(f"Leading-order stiffness factor: {1+(1-nu)*beta**2/2:.4f}")
for i, name in enumerate(names):
    print(f"{name}: actual curvature change {read_t[i]*unit:.5f} 1/m")
    print(f"{name}: linear reading factor {factors[i]:.4f}")
    print(f"{name}: apparent stress {apparent[i]/1e6:.1f} MPa")
    print(f"{name}: recovered stress {recovered[i]/1e6:.1f} MPa")
    print(f"{name}: compressive film, reading/Stoney {-read_c[i]/S:.4f}")
print(f"Actual bow change, tensile film: {read_t[1]*h/2*1e6:.2f} um")
print(f"Net membrane force / wafer thickness at centre: {centre_stress/1e6:.4f} MPa")
print(f"Net hoop membrane force / wafer thickness at edge: {edge_stress/1e6:.4f} MPa")
print("Reading/Stoney for small film signal (edge, bow, centre):")
for value in (0.1, 0.25, 0.5, 1.0, 2.0):
    e, m, c = linear_factors(value)
    print(f"  b/h = {value:.2f}: {e:.4f}, {m:.4f}, {c:.4f}")
print(f"b/h for 1% edge-slope error: {one_percent:.4f}")
print(f"Past-flat case: film {thick_film*1e6:.0f} um, {over_stress/1e6:.1f} MPa")
print("Past-flat reading/Stoney (edge, bow, centre): "
      + ", ".join(f"{v:.4f}" for v in over_ratio))
print("Residual-stress bow, reading/Stoney (edge, bow, centre): "
      + ", ".join(f"{v:.4f}" for v in residual_ratio))
print(f"Gravity sag of flat wafer on edge ring: {sag*1e6:.2f} um")
print("With gravity, film reading/Stoney (edge, bow, centre): "
      + ", ".join(f"{v:.4f}" for v in with_weight / S))
print("Finite film thickness, equal moduli, curvature loss: "
      f"{100*(1-(h/(h+h_film))**3):.3f} %")
print("Same loss for the past-flat film: "
      f"{100*(1-(h/(h+thick_film))**3):.2f} %")
print("Stress error from 1 um wafer-thickness error: "
      f"{100*(((h+1e-6)/h)**2-1):.2f} %")
print(f"Squared initial edge slope: {(kappa0*R)**2:.2e} (no unit)")
print("checks complete")
```

Running it gives:

```
Si(111) in-plane Young modulus: 169.7 GPa
Si(111) in-plane Poisson ratio: 0.2617
Biaxial modulus: 229.8 GPa
Wafer radius: 50 mm; thickness: 200 um
Initial bow: 200 um; initial curvature: 0.1600 1/m
Film thickness: 100 nm; true stress: 300 MPa
Film force: 30.0 N/m
Stoney curvature change: 0.01958 1/m
Stoney bow change: 24.47 um
Shell parameter rho: 2.5859
Leading-order stiffness factor: 1.3692
edge slope: actual curvature change 0.01458 1/m
edge slope: linear reading factor 0.7621
edge slope: apparent stress 223.4 MPa
edge slope: recovered stress 293.1 MPa
edge slope: compressive film, reading/Stoney 0.7816
bow height: actual curvature change 0.01203 1/m
bow height: linear reading factor 0.6399
bow height: apparent stress 184.4 MPa
bow height: recovered stress 288.1 MPa
bow height: compressive film, reading/Stoney 0.6684
centre: actual curvature change 0.00861 1/m
centre: linear reading factor 0.4738
centre: apparent stress 131.9 MPa
centre: recovered stress 278.4 MPa
centre: compressive film, reading/Stoney 0.5127
Actual bow change, tensile film: 15.04 um
Net membrane force / wafer thickness at centre: 0.0969 MPa
Net hoop membrane force / wafer thickness at edge: -0.2303 MPa
Reading/Stoney for small film signal (edge, bow, centre):
  b/h = 0.10: 0.9963, 0.9944, 0.9917
  b/h = 0.25: 0.9777, 0.9660, 0.9496
  b/h = 0.50: 0.9189, 0.8766, 0.8177
  b/h = 1.00: 0.7621, 0.6399, 0.4738
  b/h = 2.00: 0.5343, 0.3098, 0.0295
b/h for 1% edge-slope error: 0.1658
Past-flat case: film 1 um, -367.7 MPa
Past-flat reading/Stoney (edge, bow, centre): 1.0471, 1.0723, 1.1081
Residual-stress bow, reading/Stoney (edge, bow, centre): 0.6808, 0.5286, 0.3408
Gravity sag of flat wafer on edge ring: 15.30 um
With gravity, film reading/Stoney (edge, bow, centre): 0.7248, 0.5851, 0.3983
Finite film thickness, equal moduli, curvature loss: 0.150 %
Same loss for the past-flat film: 1.49 %
Stress error from 1 um wafer-thickness error: 1.00 %
Squared initial edge slope: 6.40e-05 (no unit)
checks complete
```
